Peeters–Devreese Scaling of the Feynman Polaron Energy in Two Dimensions

**1. Definitions and conventions**

An electron of isotropic band mass m interacts with longitudinal optical phonons of a single frequency ω at zero temperature. Let

ℓ = √(ħ/2mω),

α = (e²/4πε₀ħ)(1/ε∞ − 1/ε_s) √(m/2ħω),

where ε∞ and ε_s are the relative permittivities well above and well below the phonon frequency. In the derivation energies are in units of ħω, lengths in ℓ and times in 1/ω. The kinetic energy ħ²k²/2m is then k², and the Fröhlich Hamiltonian is

H = −∇² + Σ_k a_k†a_k + Σ_k (V_k a_k e^{ik·x} + h.c.).

The phonon zero-point energy is dropped. In a crystal of volume V,

|V_k|² = 4πα/(V k²)  (3D).

In two dimensions the electron is held in the plane z = 0 of the same crystal, with the same bulk phonons, m, ω and α. Its energy is measured from the subband edge. Phonons that share an in-plane wave vector k but differ in k_z have equal frequencies, so one normalized combination of them couples to the electron and the others drop out. The square of its coupling is the sum of the squares of the individual couplings. With A the area of the plane,

|V_k|² = (1/A) ∫ (dk_z/2π) 4πα/(k² + k_z²) = (1/A)(4πα/2π)(π/k) = 2πα/(A k)  (2D).

E_n(α) denotes the minimum of Feynman's variational bound in n dimensions with the two-parameter trial action of section 4. The relation to be derived is

E_2D(α) = (2/3) E_3D(3πα/4).

It relates two upper bounds. Whether the true energies obey it is a separate question, taken up in section 7.

**2. The simple case: one virtual phonon**

For an electron at rest, emission of a phonon k leaves the electron with momentum −k, so the intermediate state lies 1 + k² above the initial one. Second-order perturbation theory gives −Σ|V_k|²/(1 + k²). In 3D,

E = −∫ [4πk² dk/(2π)³] (4πα/k²)/(1 + k²) = −(2α/π) ∫₀^∞ dk/(1 + k²) = −α,

and in 2D,

E = −∫ [2πk dk/(2π)²] (2πα/k)/(1 + k²) = −α ∫₀^∞ dk/(1 + k²) = −πα/2.

In both cases the power of k in the coupling cancels the one in the measure. The same radial integral remains, with prefactors in the ratio π/2. These are the exact coefficients of the term linear in α.

**3. Removing the phonons at any coupling**

For a prescribed electron path x(t) in imaginary time, one mode has the Hamiltonian a†a + g(t)a + g*(t)a†, with g(t) = V_k e^{ik·x(t)}. Start from the vacuum and try |ψ(t)⟩ = N(t) e^{c(t)a†}|0⟩. Since a|ψ⟩ = c|ψ⟩, the equation d|ψ⟩/dt = −H|ψ⟩ becomes

Ṅ/N + ċ a† = −c a† − g c − g* a†.

Comparing the terms with and without a† gives

ċ = −c − g*,  so c(t) = −∫₀^t e^{−(t−s)} g*(s) ds,

Ṅ/N = −g c,  so ln N = ∬_{t>s} g(t) g*(s) e^{−(t−s)} dt ds.

N is the amplitude for returning to the vacuum. As a limit, take g constant over a long time β. Then ln N = |g|²(β − 1 + e^{−β}), hence an energy −|g|². Completing the square, H = (a† + g)(a + g*) − |g|², gives the same value.

Multiplying the amplitudes of all modes leaves a path integral over the electron alone, with weight e^{−S} and

S = ¼∫ẋ² dt − Σ_k |V_k|² ∬_{t>s} e^{−(t−s)} e^{ik·(x_t−x_s)} dt ds.

The factor ¼ belongs to the kinetic energy −∇². The sum is real because k and −k occur together. The ground-state energy is −(1/β) ln(Z/Z_free) for β → ∞, where Z_free contains the kinetic term alone.

**4. The trial action**

The phonons make the electron interact with its own past. Feynman's trial action keeps this memory but makes it quadratic:

S_tr = ¼∫ẋ² dt + [w(v² − w²)/16] ∬ |x_t − x_s|² e^{−w|t−s|} dt ds,  v ≥ w > 0,

with both times running over the whole interval. For one Cartesian component write x_t = β^{−1/2} Σ_ν x_ν e^{iνt}. The double integral becomes

Σ_ν |x_ν|² ∫du e^{−w|u|} 2(1 − cos νu) = Σ_ν |x_ν|² · 2[2/w − 2w/(w² + ν²)] = Σ_ν |x_ν|² 4ν²/[w(ν² + w²)].

With its prefactor, the memory term has the kernel (v² − w²)ν²/[4(ν² + w²)]. Adding the kinetic ν²/4 gives S_tr = Σ_ν κ_ν|x_ν|² with

κ_ν = ¼ ν² (ν² + v²)/(ν² + w²).

Since x_{−ν} = x_ν*, each pair ±ν has weight exp(−2κ_ν|x_ν|²), so ⟨|x_ν|²⟩ = 1/(2κ_ν).

*Spread of the path.* For a Gaussian variable, ⟨e^{ik·(x_τ−x_0)}⟩ = e^{−k²D(τ)}, where D is half the mean square displacement per component:

D(τ) = ½ ∫ (dν/2π)(1 − cos ντ)/κ_ν
= (2/π) ∫₀^∞ dν (1 − cos ντ)(ν² + w²)/[ν²(ν² + v²)].

The fraction splits as

(ν² + w²)/[ν²(ν² + v²)] = (w²/v²)/ν² + (1 − w²/v²)/(ν² + v²).

With ∫₀^∞ dν (1 − cos ντ)/(ν² + v²) = π(1 − e^{−vτ})/(2v), whose limit for v → 0 is πτ/2,

D(τ) = (w²/v²) τ + [(v² − w²)/v³](1 − e^{−vτ}).

For v = w this is the free result D = τ. For v > w the slope is still 1 at short times and falls to w²/v² at long times: the electron is light when probed quickly and heavy when probed slowly.

*Cost of the trial action.* Relative to the free electron, the Gaussian integrals of one direction give the energy

½ ∫ (dν/2π) ln[(ν² + v²)/(ν² + w²)] = (v − w)/2.

To see this, differentiate with respect to v: the result is ∫(dν/2π) v/(ν² + v²) = ½, and the integral vanishes at v = w. The mean of the memory term per unit time and direction is

∫ (dν/2π) {(v² − w²)ν²/[4(ν² + w²)]}/(2κ_ν) = ½ ∫ (dν/2π)(v² − w²)/(ν² + v²) = (v² − w²)/(4v).

The bound below needs the difference of the two:

(v − w)/2 − (v² − w²)/(4v) = [(v − w)/(4v)](2v − v − w) = (v − w)²/(4v).

For v = 3 and w = 1 this is 4/12 = 0.3333. Evaluating the trial action directly on a discrete time lattice also gives 0.3333.

**5. The variational bound and the scaling**

Since S and S_tr are real, Jensen's inequality gives

Z = Z_tr ⟨e^{−(S−S_tr)}⟩ ≥ Z_tr e^{−⟨S−S_tr⟩},

where averages are taken with weight e^{−S_tr}. Take −(1/β) ln of both sides. The kinetic terms cancel in S − S_tr, which leaves the phonon term minus the memory term. The n directions contribute equally to the cost, so the true energy is at most

F_n(α; v, w) = n(v − w)²/(4v) − Σ_k |V_k|² ∫₀^∞ dτ e^{−τ} e^{−k²D(τ)}.

The momentum sums are Gaussian integrals with the prefactors of section 2:

3D: (2α/π) ∫₀^∞ dk e^{−k²D} = (2α/π) · ½√(π/D) = α/√(πD),

2D: α ∫₀^∞ dk e^{−k²D} = (α/2)√(π/D) = (π/2) α/√(πD).

Define J(v, w) = ∫₀^∞ dτ e^{−τ}/√(πD(τ)), which contains neither α nor n. Then

F_3(α; v, w) = (3/4)(v − w)²/v − αJ(v, w),

F_2(α; v, w) = (2/4)(v − w)²/v − (π/2)αJ(v, w).

Taking 2/3 out of the second line turns its first coefficient into 3/4 and its second into (3/2)(π/2) = 3π/4:

F_2(α; v, w) = (2/3)[(3/4)(v − w)²/v − (3πα/4)J(v, w)] = (2/3) F_3(3πα/4; v, w).

This holds for each pair v, w. Both sides are minimized over the same domain, and the factor 2/3 is positive, so the minima obey

**E_2D(α) = (2/3) E_3D(3πα/4),**

and a pair v, w that minimizes one side minimizes the other. With SI units restored, both energies are multiplied by ħω and the relation is unchanged.

The factor 2/3 counts the directions that pay the trial cost. The factor 3π/4 combines this count with the stronger coupling in the plane. The argument used just two facts about the trial action: its cost is proportional to n, and D is the same in each direction. Any other isotropic quadratic memory therefore gives the same scaling.

As a test, the two functionals were minimized separately, the planar one with its momentum sum done numerically. At α = 2 both sides are −3.394831, with v = 3.909 and w = 2.210 in each case. At α = 6 both are −16.040184.

**6. Weak coupling**

At v = w the cost vanishes, D = τ, and J = π^{−1/2} ∫₀^∞ dτ e^{−τ} τ^{−1/2} = 1. Hence E_2D(α) ≤ −πα/2. The bound also cannot lie below the true energy, which is −πα/2 plus terms of order α². The linear term of the Feynman energy is therefore fixed at −πα/2. The scaling gives the same from the 3D value −α:

(2/3)(−3πα/4) = −πα/2.

To find the next term, put v = (1 + ε)w with small ε. To first order w²/v² = 1 − 2ε and (v² − w²)/v³ = 2ε/w, so

D = τ − 2ετ + (2ε/w)(1 − e^{−wτ}),

1/√D = τ^{−1/2}{1 + ε[1 − (1 − e^{−wτ})/(wτ)]}.

J requires I(w) = ∫₀^∞ dτ e^{−τ}(1 − e^{−wτ})τ^{−3/2}. Its derivative is √(π/(1 + w)) and I(0) = 0, so I = 2√π(√(1 + w) − 1). With s = √(1 + w), and thus w = (s − 1)(s + 1),

J = 1 + εP,  P = 1 − 2(s − 1)/w = 1 − 2/(s + 1) = (s − 1)/(s + 1).

Let c₃ = 1 and c₂ = π/2. Then

F_n = nwε²/4 − c_nα(1 + εP).

The minimum over ε lies at ε = 2c_nαP/(nw). Since ε is of order α, the omitted ε² part of J enters at order α³. The result is

F_n = −c_nα − c_n²α²P²/(nw),  P²/w = (s − 1)/(s + 1)³.

The last ratio is largest when s + 1 = 3(s − 1), that is s = 2 and w = 3, where it equals 1/27. Therefore

E_3D = −α − α²/81 + …,  E_2D = −πα/2 − π²α²/216 + ….

The scaling agrees: (2/3)(3π/4)²/81 = π²/216 = 0.04569. Minimization at α = 0.02 gives E_2D/α = −1.571712. Subtracting −1.570796 and dividing by 0.02 gives −0.0458, close to the formula.

**7. Where the scaling stops: the true α² term**

Let D_k = 1 + k² and D_kq = 2 + |k + q|² be the energies of states with one and two phonons. Perturbation theory with the unknown energy E kept in the one-phonon denominator reads, through fourth order in V,

E = −Σ_k |V_k|²/(D_k − E) − Σ_{k,q} |V_k|²|V_q|² [1/(D_k²D_kq) + 1/(D_kD_qD_kq)].

The two terms in brackets are the two orders in which the phonons can be reabsorbed. Expanding the first sum with E ≈ −Σ_q|V_q|²/D_q gives the fourth-order energy

E⁽⁴⁾ = −Σ_{k,q} |V_k|²|V_q|² [1/(D_k²D_kq) + 1/(D_kD_qD_kq) − 1/(D_k²D_q)].

Here the angle between k and q matters. The average of 1/D_kq over it is

2D: 1/√{[2 + (k + q)²][2 + (k − q)²]},

3D: (1/4kq) ln{[2 + (k + q)²]/[2 + (k − q)²]}.

These functions differ, so the two dimensions no longer share a common integral. Numerical integration gives −0.06397α² in 2D and −0.01592α² in 3D. Scaling the 3D coefficient would give (2/3)(3π/4)²(−0.01592) = −0.0589, which is 7.9 % smaller in magnitude than the true 2D coefficient. The scaling is thus an identity of the Feynman bounds and not of the true energies. Both true coefficients lie below the Feynman ones, −0.0457 and −0.0123, as an upper bound requires.

**8. Strong coupling**

For large α the minimum moves to v ≫ 1 while w stays of order one. At the times that matter in J, D ≈ 1/v, so J ≈ √(v/π), and the leading part of the cost is nv/4:

F_n ≈ nv/4 − c_nα√(v/π).

Setting the derivative to zero gives c_nα√(v/π) = nv/2, so √v = 2c_nα/(n√π) and

F_n ≈ −nv/4 = −c_n²α²/(nπ).

This is −α²/(3π) in 3D and −πα²/8 in 2D. The scaling agrees: (2/3)(9π²/16)/(3π) = π/8 = 0.3927. The change of the minimized E_2D between α = 8 and α = 12, divided by the change of α², is −0.39263. These coefficients belong to the bound.

**9. Numbers for a thin HfO₂ layer**

Consider an electron in a 1 nm layer of HfO₂ between oxides of wider gap. The inputs are rough: m = 0.8 mₑ, ħω = 80 meV, ε∞ = 5, ε_s = 20. They give ℓ = 0.772 nm. With e²/4πε₀ = 1.44 eV nm, the definition of α becomes

α = (1.44 eV nm)(1/5 − 1/20)/(2 × 0.772 nm × 0.080 eV) ≈ 1.75.

The equivalent 3D coupling is 3πα/4 = 4.123, where E_3D = −4.398. Hence

E_2D = (2/3)(−4.398) = −2.932,

or −2.932 × 80 meV ≈ −235 meV (−0.235 eV). The linear term alone is −220 meV, and the bulk bound at the same α is −143 meV. If the phonon energy is taken as 60 meV with the other inputs held fixed, α rises to 2.02 and the planar bound becomes −206 meV.

The ideal plane is a poor picture of a real layer of this kind, as estimates from the second-order shift show. With a barrier of 1.5 eV and equal masses throughout, the lowest subband has about 5 % of its probability in the barriers. Let ρ(z) be its density, and let the electron stay in this subband in the intermediate state too. Virtual transitions to higher subbands are left out, so the two shares given below are low estimates; including these transitions raises them from 65 % to about 73 % and from 19 % to about 25 %. Repeating the k_z integral of section 1 for two heights z and z′ multiplies |V_k|² by e^{−k|z−z′|}, averaged over ρ(z)ρ(z′). If bulk HfO₂ phonons filled all space, 65 % of the ideal shift would survive. If instead one counts just the phonons confined to the layer, whose potential vanishes at its faces, their share is 19 %. Interface modes add to this by an amount that depends on the barrier material and is not small: for nonpolar barriers with permittivity between 5 and 2.2, the symmetric interface mode contributes roughly 20 to 50 % of the ideal shift, as much as the confined modes or more. In these one-subband estimates the finite width alone removes about a third of the ideal shift, and the result depends strongly on which phonons are counted.

Some further omissions can be estimated as well. Since ℓ is only about 1.5 lattice constants (0.51 nm), the continuum model is strained: for the ideal plane, cutting only the in-plane k integral at π/(0.51 nm) removes 13 % of the second-order shift, and cutting k_z at the same value as well raises the loss to about 26 % (about 16 % if both cutoffs are doubled). An in-plane mass ratio of 2 at fixed geometric mean mass reduces it by 0.75 %. At 300 K the phonon occupation is 0.047. At 10¹² cm⁻², with one valley and two spins, the zero-temperature Fermi energy is 3 meV, well below ħω and also below kT = 26 meV at 300 K, so the electrons are then nondegenerate. This does not make their screening of the phonon coupling negligible; the one-electron model leaves that screening out, and it could reduce the shift. A perpendicular field of 1 MV/cm drops 0.10 eV across the layer, against a subband spacing of about 0.7 eV. Real HfO₂ also has several polar modes, and in a gate stack it normally serves as the insulator, so an electron resides there only after injection or trapping. The −235 meV is a bound for the ideal plane, not a predicted binding energy for such a layer. The remaining values are in the numerical output.

Computed results

```
Energies in hbar*omega unless a unit is given
trial cost per direction, v=3 w=1: lattice 0.3333, formula 0.3333
alpha=0.5: E_2D -0.797579, (2/3)E_3D(3 pi alpha/4) -0.797579
   v,w in 2D 3.132 2.846; in 3D at 3 pi alpha/4 3.132 2.846
alpha=2.0: E_2D -3.394831, (2/3)E_3D(3 pi alpha/4) -3.394831
   v,w in 2D 3.909 2.210; in 3D at 3 pi alpha/4 3.909 2.210
alpha=6.0: E_2D -16.040184, (2/3)E_3D(3 pi alpha/4) -16.040184
   v,w in 2D 26.530 1.088; in 3D at 3 pi alpha/4 26.530 1.088
second-order coefficient of alpha: 2D -1.570796, 3D -1.000000
Feynman E_2D/alpha at alpha=0.02: -1.571712
Feynman alpha^2 coefficient, numerical: 2D -0.04580, 3D -0.01238
   formulas -pi^2/216 = -0.04569, -1/81 = -0.01235
true alpha^2 coefficient: 2D -0.06397, 3D -0.01592
   2D value that scaling of the true 3D one would give: -0.05892
   shortfall of that value: 7.9 %
strong-coupling alpha^2 slope: 2D -0.39263, 3D -0.10609
   formulas -pi/8 = -0.39270, -1/(3 pi) = -0.10610
HfO2 layer, rough inputs:
mass 0.8 m_e, phonon 80 meV, eps_inf 5, eps_static 20
width 1.0 nm, barrier 1.5 eV, lattice constant 0.51 nm
alpha 1.750, 3 pi alpha/4 4.123, length ell 0.772 nm
E_3D(3 pi alpha/4) -4.3979; E_2D(alpha) -2.9319; v 3.701, w 2.342
ideal plane: -234.6 meV = -0.2346 eV
weak-coupling term in the plane: -219.9 meV
bulk polaron, same alpha: -143.3 meV
with a 60 meV phonon: alpha 2.020, ideal plane -206.0 meV
Neglected effects (shares refer to the second-order shift):
subband energies 0.248 and 0.932 eV, spacing 0.684 eV
probability in the barriers 4.6 %
share left at finite width, bulk phonons 64.7 %
share from LO modes confined to the layer 18.6 %
loss by cutoff at pi/(lattice constant) 13.2 %
change for in-plane mass ratio 2: -0.75 %
kT at 300 K 25.9 meV, phonon occupation 0.0474
Fermi energy at 1e+12 cm^-2: 2.99 meV
drop of 1 MV/cm across the layer: 0.10 eV
```
